# How Many Skipper CCD Samples Reach 0.1 Electron Noise?: test program

```python
"""
Skipper CCD: N non-destructive samples of one charge packet are averaged.
Result under test: for uncorrelated samples of equal rms noise sigma_1,
the average has rms noise sigma_N = sigma_1/sqrt(N), so going from
3 to 0.1 electrons rms needs N = (3/0.1)^2 = 900 samples.
One sample = mean over a signal window minus mean over a pedestal window.
All charges and noises are in electrons; rho is the fraction of the
single-sample variance that is common to all samples of a pixel.
"""
from fractions import Fraction
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.special import erfc, zeta
from scipy.constants import hour, day, micro, milli

rng = np.random.default_rng(12345)

# Required number of samples, in exact rational arithmetic
single_exact, target_exact = Fraction("3"), Fraction("0.1")
n_needed = math.ceil((single_exact / target_exact) ** 2)
sigma_single, sigma_target = float(single_exact), float(target_exact)


def averaged_noise(n):
    return sigma_single / math.sqrt(n)


def rounding_error(sigma):
    return float(erfc(0.5 / (math.sqrt(2) * sigma)))


# Simulated white-noise stream, cut into pedestal and signal windows
true_charge = 2.0
points_per_window = 4
point_noise = sigma_single * math.sqrt(points_per_window / 2)
batches = []
for _ in range(10):
    stream = rng.normal(0.0, point_noise,
                        (400, n_needed, 2, points_per_window))
    stream[:, :, 1, :] += true_charge
    windows = stream.mean(axis=3)
    batches.append(windows[:, :, 1] - windows[:, :, 0])
samples = np.concatenate(batches)
residual = samples - true_charge
neighbour_correlation = (np.mean(residual[:, 1:] * residual[:, :-1])
                         / np.mean(residual ** 2))
assert abs(neighbour_correlation) < 0.003

# Statistical error of each simulated rms is about 1.1 percent
sample_counts = [1, 9, 30, 100, 400, n_needed]
simulated_noise = {}
for n in sample_counts:
    simulated_noise[n] = samples[:, :n].mean(axis=1).std(ddof=1)
    assert abs(simulated_noise[n] / averaged_noise(n) - 1) < 0.05
simulated_mean = samples.mean()
assert abs(simulated_mean - true_charge) < 0.008

# Smallest N, found by explicit search in exact arithmetic
n_search = 1
while single_exact ** 2 / n_search > target_exact ** 2:
    n_search += 1
assert n_search == n_needed

# Best unbiased weights, found by numerical minimization
trial_count = 8
best = minimize(lambda w: np.sum(w ** 2), rng.random(trial_count),
                method="SLSQP", options={"ftol": 1e-13},
                constraints={"type": "eq", "fun": lambda w: w.sum() - 1})
assert best.success
assert np.allclose(best.x, 1 / trial_count, atol=1e-4)

# Probability that rounding the average gives the wrong integer
for sigma in (sigma_target, 0.5, sigma_single):
    tail, _ = quad(lambda x: math.exp(-x * x / (2 * sigma ** 2)),
                   0.5, 0.5 + 12 * sigma, epsabs=0, epsrel=1e-9)
    tail *= 2 / (sigma * math.sqrt(2 * math.pi))
    assert abs(tail / rounding_error(sigma) - 1) < 1e-6
for n in (1, 36):
    averages = samples[:, :n].mean(axis=1)
    wrong_fraction = np.mean(np.rint(averages) != true_charge)
    assert abs(wrong_fraction - rounding_error(averaged_noise(n))) < 0.035

# Noise common to all samples: formula against explicit covariance matrix
rho = 1e-4
variance_ratio = (sigma_target / sigma_single) ** 2
n_common = math.ceil((1 - rho) / (variance_ratio - rho))
common_floor = sigma_single * math.sqrt(rho)


def noise_from_matrix(n):
    covariance = np.full((n, n), rho * sigma_single ** 2)
    np.fill_diagonal(covariance, sigma_single ** 2)
    return math.sqrt(covariance.sum()) / n


assert noise_from_matrix(n_common) <= sigma_target
assert noise_from_matrix(n_common - 1) > sigma_target


# Pure 1/f noise, two-sided spectral density 1/|f|, equal gapless windows
def second_integral(t):
    t = np.abs(np.asarray(t, dtype=float))
    return -t ** 2 * np.log(np.where(t > 0, t, 1.0))


def flicker_variance(n):
    d = np.arange(1, 2 * n)
    kernel = (second_integral(d + 1) + second_integral(d - 1)
              - 2 * second_integral(d))
    signs = np.where(d % 2 == 0, 1.0, -1.0)
    return 2 * np.sum((2 * n - d) * signs * kernel) / n ** 2


# Independent road: integral over frequency, x = pi * f * window length
step = 200 * math.pi / 400000
x = (np.arange(400000) + 0.5) * step
for n in (1, 3):
    comb = np.abs(sum(np.exp(4j * x * k) for k in range(n)) / n) ** 2
    integral = 8 * np.sum(np.sin(x) ** 4 / x ** 3 * comb) * step
    assert abs(integral / flicker_variance(n) - 1) < 1e-4
flicker_single = flicker_variance(1)
flicker_factor = n_needed * flicker_variance(n_needed) / flicker_single
flicker_limit = 7 * zeta(3) / (2 * math.pi ** 2 * math.log(2))
assert abs(flicker_factor - flicker_limit) < 0.005

flicker_fraction = 0.2


def mixed_noise(n):
    relative = ((1 - flicker_fraction) / n
                + flicker_fraction * flicker_variance(n) / flicker_single)
    return sigma_single * math.sqrt(relative)


n_mixed = 1
while mixed_noise(n_mixed) > sigma_target:
    n_mixed += 1
assert n_mixed < n_needed

# Readout time and stray charge, rough typical values for a cooled device
sample_time = 20 * micro
pixel_count = 1_000_000
dark_per_day = 1e-3
clock_charge = 1e-4
pixel_time = n_needed * sample_time
frame_time = pixel_count * pixel_time
dark_charge = dark_per_day * frame_time / day
stray_charge = dark_charge + clock_charge
stray_noise = math.sqrt(stray_charge)
total_noise = math.sqrt(sigma_target ** 2 + stray_charge)
stray_probability = -math.expm1(-stray_charge)
dark_limit = sigma_target ** 2 * day / frame_time

# Statistical error of the simulated variance is about 2e-5
draws = 2_000_000
readings = (rng.poisson(stray_charge, draws)
            + rng.normal(0.0, sigma_target, draws))
assert abs(readings.var() - total_noise ** 2) < 1e-4
assert stray_probability > rounding_error(sigma_target)

print(f"single-sample noise: {sigma_single:.1f} electrons rms")
print(f"target noise: {sigma_target:.1f} electrons rms")
print(f"noise ratio: {float(single_exact / target_exact):.0f}")
print(f"required number of samples: {n_needed}")
print(f"noise with one sample fewer: "
      f"{averaged_noise(n_needed - 1):.6f} electrons rms")
print("noise of the average, electrons rms:")
for n in sample_counts:
    print(f"  N = {n}: formula {averaged_noise(n):.4f}, "
          f"simulation {simulated_noise[n]:.4f}")
print(f"simulated pixels: {len(samples)}")
print(f"true charge in simulation: {true_charge:.1f} electrons")
print(f"simulated mean charge: {simulated_mean:.4f} electrons")
print(f"neighbour-sample correlation: {neighbour_correlation:.5f}")
print(f"rounding error, one sample: {rounding_error(sigma_single):.3f}")
print(f"rounding error at target: {rounding_error(sigma_target):.2e}")
print(f"common-noise variance fraction: {rho:.1e}")
print(f"largest allowed common fraction: {variance_ratio:.3e}")
print(f"common-noise floor: {common_floor:.3f} electrons rms")
print(f"samples needed with common noise: {n_common}")
print(f"1/f factor N*Var_N/Var_1 at required N: {flicker_factor:.4f}")
print(f"1/f factor, large-N limit: {flicker_limit:.4f}")
print(f"1/f fraction of single-sample variance: {flicker_fraction:.1f}")
print(f"samples needed with this 1/f fraction: {n_mixed}")
print(f"time per sample: {sample_time / micro:.0f} us")
print(f"sampling time per pixel: {pixel_time / milli:.1f} ms")
print(f"pixels per amplifier: {pixel_count}")
print(f"frame readout time: {frame_time / hour:.2f} h")
print(f"dark rate: {dark_per_day:.1e} electrons/pixel/day")
print(f"dark charge, last pixel: {dark_charge:.2e} electrons")
print(f"clock-induced charge: {clock_charge:.1e} electrons/pixel/frame")
print(f"total mean stray charge: {stray_charge:.2e} electrons")
print(f"stray-charge noise: {stray_noise:.4f} electrons rms")
print(f"total noise, last pixel: {total_noise:.4f} electrons rms")
print(f"probability of stray charge: {stray_probability:.2e}")
print(f"dark rate whose shot noise alone equals target: "
      f"{dark_limit:.3f} electrons/pixel/day")
print("done: every assertion held")
```

Output:

```
single-sample noise: 3.0 electrons rms
target noise: 0.1 electrons rms
noise ratio: 30
required number of samples: 900
noise with one sample fewer: 0.100056 electrons rms
noise of the average, electrons rms:
  N = 1: formula 3.0000, simulation 2.9803
  N = 9: formula 1.0000, simulation 1.0025
  N = 30: formula 0.5477, simulation 0.5478
  N = 100: formula 0.3000, simulation 0.3018
  N = 400: formula 0.1500, simulation 0.1537
  N = 900: formula 0.1000, simulation 0.1004
simulated pixels: 4000
true charge in simulation: 2.0 electrons
simulated mean charge: 1.9977 electrons
neighbour-sample correlation: -0.00095
rounding error, one sample: 0.868
rounding error at target: 5.73e-07
common-noise variance fraction: 1.0e-04
largest allowed common fraction: 1.111e-03
common-noise floor: 0.030 electrons rms
samples needed with common noise: 989
1/f factor N*Var_N/Var_1 at required N: 0.6168
1/f factor, large-N limit: 0.6150
1/f fraction of single-sample variance: 0.2
samples needed with this 1/f fraction: 832
time per sample: 20 us
sampling time per pixel: 18.0 ms
pixels per amplifier: 1000000
frame readout time: 5.00 h
dark rate: 1.0e-03 electrons/pixel/day
dark charge, last pixel: 2.08e-04 electrons
clock-induced charge: 1.0e-04 electrons/pixel/frame
total mean stray charge: 3.08e-04 electrons
stray-charge noise: 0.0176 electrons rms
total noise, last pixel: 0.1015 electrons rms
probability of stray charge: 3.08e-04
dark rate whose shot noise alone equals target: 0.048 electrons/pixel/day
done: every assertion held
```
